# Octahedral and Tetrahedral Splittings in the Angular Overlap Model: a program that tests the result

```python
"""Angular overlap model for a d shell with identical ligands.
Result under test (e_delta = 0):
  octahedron : E(e) = 3 e_sigma,   E(t2) = 4 e_pi
  tetrahedron: E(e) = 8/3 e_pi,    E(t2) = 4/3 e_sigma + 8/9 e_pi
so E(e)-E(t2) is 3 e_sigma - 4 e_pi, and -4/9 of it, respectively.
e_sigma, e_pi, e_delta: energy shifts of the d orbitals with |m| = 0, 1, 2
about the metal-ligand axis. theta, phi: polar angles of a ligand.
Matrices use the order m = 2, 1, 0, -1, -2. Energies in millihartree (mEh).
W: depth of the ligand orbitals below the d shell in an explicit cluster.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import eval_legendre

M_VALUES = np.array([2, 1, 0, -1, -2])

# Product quadrature on the unit sphere, exact for products of d functions
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = 2 * np.pi * np.arange(16) / 16
Z, PHI = np.meshgrid(z_nodes, phi_nodes, indexing="ij")
RHO = np.sqrt(1 - Z**2)
POINTS = np.column_stack([(RHO * np.cos(PHI)).ravel(),
                          (RHO * np.sin(PHI)).ravel(), Z.ravel()])
WEIGHTS = np.repeat(z_weights, 16) * 2 * np.pi / 16


def harmonics(points):
    """Condon-Shortley Y_2m at unit vectors, one column per m."""
    x, y, z = points.T
    plus, minus = x + 1j * y, x - 1j * y
    a, b = np.sqrt(15 / (8 * np.pi)), np.sqrt(15 / (32 * np.pi))
    return np.column_stack([b * plus**2, -a * plus * z,
                            np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1),
                            a * minus * z, b * minus**2])


def rotation(theta, phi):
    ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    about_z = np.array([[cp, -sp, 0], [sp, cp, 0], [0, 0, 1]])
    about_y = np.array([[ct, 0, st], [0, 1, 0], [-st, 0, ct]])
    return about_z @ about_y


def wigner_by_quadrature(theta, phi):
    """<Y_m | rotated Y_mu>, the rotated function being Y_mu(R^-1 r)."""
    rotated = harmonics(POINTS @ rotation(theta, phi))
    return harmonics(POINTS).conj().T @ (WEIGHTS[:, None] * rotated)


def small_d_table(theta):
    """Closed forms of d^2_{m mu}(theta)."""
    c, s = np.cos(theta), np.sin(theta)
    r = np.sqrt(1.5) * s * c
    q = np.sqrt(6) / 4 * s**2
    col2 = np.array([((1 + c) / 2)**2, (1 + c) * s / 2, q,
                     (1 - c) * s / 2, ((1 - c) / 2)**2])
    col1 = np.array([-(1 + c) * s / 2, (1 + c) * (2 * c - 1) / 2, r,
                     (1 - c) * (2 * c + 1) / 2, (1 - c) * s / 2])
    col0 = np.array([q, -r, (3 * c**2 - 1) / 2, r, q])
    sign = (-1.0)**M_VALUES
    return np.column_stack([col2, col1, col0,
                            -sign * col1[::-1], sign * col2[::-1]])


def ligand_field(angles, es, ep, ed=0.0):
    local = np.diag([ed, ep, es, ep, ed])
    total = np.zeros((5, 5), complex)
    for theta, phi in angles:
        d_matrix = wigner_by_quadrature(theta, phi)
        total += d_matrix @ local @ d_matrix.conj().T
    return total


def to_angles(vectors):
    v = np.array(vectors, float)
    v /= np.linalg.norm(v, axis=1)[:, None]
    return [(np.arccos(n[2]), np.arctan2(n[1], n[0])) for n in v]


OCTA = to_angles([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                  [0, -1, 0], [0, 0, 1], [0, 0, -1]])
TETRA = to_angles([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])

# Rotation convention and closed d^2 table against quadrature
rng = np.random.default_rng(3)
for _ in range(5):
    theta, phi = rng.uniform(0, np.pi), rng.uniform(0, 2 * np.pi)
    table = np.exp(-1j * M_VALUES * phi)[:, None] * small_d_table(theta)
    assert np.allclose(table, wigner_by_quadrature(theta, phi), atol=1e-12)
    # Single-ligand matrix elements and multipole form at a general angle
    es, ep, ed = rng.uniform(-2, 2, 3)
    c, s = np.cos(theta), np.sin(theta)
    v = ligand_field([(theta, phi)], es, ep)
    assert np.isclose(v[2, 2], es * (3*c*c - 1)**2 / 4 + 3*ep*s*s*c*c)
    assert np.isclose(v[1, 1], 1.5*es*s*s*c*c + ep*(4*c**4 - 3*c*c + 1)/2)
    assert np.isclose(v[0, 0], 3*es*s**4 / 8 + ep*s*s*(1 + c*c) / 2)
    assert np.isclose(v[0, 4], np.exp(-4j*phi) * (3*es/8 - ep/2) * s**4)
    v = ligand_field([(theta, phi)], es, ep, ed)
    mean = (es + 2 * ep + 2 * ed) / 5
    a2, a4 = (es + ep - 2 * ed) / 7, (3 * es - 4 * ep + ed) / 35
    assert np.isclose(v[2, 2], mean + 2 * a2 * eval_legendre(2, c)
                      + 6 * a4 * eval_legendre(4, c))

# Operator equivalents for L = 2 built from ladder operators
Lz = np.diag(M_VALUES.astype(float))
Lplus = np.diag(np.sqrt(6 - M_VALUES[1:] * (M_VALUES[1:] + 1.0)), 1)
one, X = np.eye(5), 6.0
O40 = (35 * np.linalg.matrix_power(Lz, 4) - (30 * X - 25) * Lz @ Lz
       + (3 * X**2 - 6 * X) * one)
L4 = np.linalg.matrix_power(Lplus, 4)
O44 = (L4 + L4.T) / 2

# General parameters, delta interaction kept, both geometries
for _ in range(4):
    es, ep, ed = rng.uniform(-2, 2, 3)
    delta = 3 * es - 4 * ep + ed
    for angles, factor in ((OCTA, 1.0), (TETRA, -4 / 9)):
        v = ligand_field(angles, es, ep, ed)
        mean = len(angles) * (es + 2 * ep + 2 * ed) / 5
        cubic = mean * one + factor * delta * (O40 + 5 * O44) / 120
        assert np.allclose(v, cubic, atol=1e-11)

# Worked example
e_sigma, e_pi = 30.0, 6.0
v_oct = ligand_field(OCTA, e_sigma, e_pi)
v_tet = ligand_field(TETRA, e_sigma, e_pi)
lev_oct, lev_tet = np.linalg.eigvalsh(v_oct), np.linalg.eigvalsh(v_tet)
assert np.allclose(lev_oct, [4 * e_pi] * 3 + [3 * e_sigma] * 2)
assert np.allclose(lev_tet, [8 * e_pi / 3] * 2
                   + [4 * e_sigma / 3 + 8 * e_pi / 9] * 3)
# The m = 0 orbital belongs to e: this fixes the sign of each splitting
x2y2 = np.array([1, 0, 0, 0, 1]) / np.sqrt(2)
xy = np.array([1, 0, 0, 0, -1]) / np.sqrt(2)
split = {}
for name, v in (("octahedron", v_oct), ("tetrahedron", v_tet)):
    e_level, t_level = v[2, 2].real, v[1, 1].real
    assert np.allclose(v @ x2y2, e_level * x2y2)
    assert np.allclose(v @ xy, t_level * xy)
    split[name] = e_level - t_level
assert np.isclose(split["octahedron"], 3 * e_sigma - 4 * e_pi)
assert np.isclose(split["tetrahedron"] / split["octahedron"], -4 / 9)

# Rank sums that decide the ratio of the two splittings
p_sum = {}
for name, angles in (("octahedron", OCTA), ("tetrahedron", TETRA)):
    cosines = np.cos([a[0] for a in angles])
    p_sum[name] = [eval_legendre(k, cosines).sum() for k in (2, 4)]
    assert abs(p_sum[name][0]) < 1e-12
assert np.isclose(p_sum["octahedron"][1], 7 / 2)
assert np.isclose(p_sum["tetrahedron"][1], -14 / 9)


def cluster_levels(angles, es, ep, depth):
    """Exact d-like levels with one sigma and two pi orbitals per ligand.
    d orbitals are traceless symmetric tensors, so no D matrix is used."""
    r2, r6 = np.sqrt(2), np.sqrt(6)
    d_tensors = [np.diag([-1, -1, 2]) / r6, np.diag([1, -1, 0]) / r2]
    for i, j in ((0, 1), (0, 2), (1, 2)):
        t = np.zeros((3, 3))
        t[i, j] = t[j, i] = 1 / r2
        d_tensors.append(t)
    columns = []
    for theta, phi in angles:
        u, w, n = rotation(theta, phi).T
        shapes = [(np.sqrt(es * depth), (3*np.outer(n, n) - np.eye(3)) / r6)]
        for t in (u, w):
            shapes.append((np.sqrt(ep * depth),
                           (np.outer(n, t) + np.outer(t, n)) / r2))
        for h, shape in shapes:
            columns.append([h * np.sum(d * shape) for d in d_tensors])
    coupling = np.array(columns).T
    size = coupling.shape[1]
    ham = np.block([[np.zeros((5, 5)), coupling],
                    [coupling.T, -depth * np.eye(size)]])
    return np.linalg.eigvalsh(ham)[-5:]


cluster = {}
for depth in (500.0, 5000.0, 500000.0):
    gaps = []
    for angles, model in ((OCTA, lev_oct), (TETRA, lev_tet)):
        exact = cluster_levels(angles, e_sigma, e_pi, depth)
        closed = depth / 2 * (np.sqrt(1 + 4 * model / depth) - 1)
        assert np.allclose(exact, closed, atol=1e-7)
        gaps.append(exact[-1] - exact[0])
    cluster[depth] = (exact, gaps)
    cluster[depth] = gaps
# Large depth: the model is recovered, with an error falling as 1/depth
far = cluster[500000.0]
assert abs(far[0] - split["octahedron"]) < 0.02
assert abs(far[1] / far[0] - 4 / 9) < 1e-4
leading = (lev_oct[-1]**2 - lev_oct[0]**2) / 500000.0
assert np.isclose(split["octahedron"] - far[0], leading, rtol=2e-3)

to_ev = physical_constants["Hartree energy in eV"][0] / 1000
print(f"e_sigma = {e_sigma:.1f} mEh, e_pi = {e_pi:.1f} mEh, e_delta = 0")
for name, v in (("octahedron", v_oct), ("tetrahedron", v_tet)):
    print(f"{name}:")
    for label, i, j in (("V(0,0)", 2, 2), ("V(1,1)", 1, 1),
                        ("V(2,2)", 0, 0), ("V(2,-2)", 0, 4)):
        print(f"  {label} = {v[i, j].real:.4f} mEh")
    print(f"  level e  = {v[2, 2].real:.4f} mEh")
    print(f"  level t2 = {v[1, 1].real:.4f} mEh")
    print(f"  trace of V = {np.trace(v).real:.4f} mEh")
    print(f"  E(e)-E(t2) = {split[name]:.4f} mEh"
          f" = {split[name] * to_ev:.4f} eV")
    print(f"  sum of P2 = {abs(p_sum[name][0]):.4f},"
          f" sum of P4 = {p_sum[name][1]:.6f}")
print("ratio of splittings, tetrahedron/octahedron ="
      f" {split['tetrahedron'] / split['octahedron']:.6f}")
print("explicit cluster, exact diagonalization (sizes of splittings):")
for depth in (500.0, 5000.0):
    g_oct, g_tet = cluster[depth]
    print(f"  W = {depth:.0f} mEh: octahedron {g_oct:.3f} mEh,"
          f" tetrahedron {g_tet:.3f} mEh, ratio {g_tet / g_oct:.4f}")
print("checks complete")
```

Printed output:

```
e_sigma = 30.0 mEh, e_pi = 6.0 mEh, e_delta = 0
octahedron:
  V(0,0) = 90.0000 mEh
  V(1,1) = 24.0000 mEh
  V(2,2) = 57.0000 mEh
  V(2,-2) = 33.0000 mEh
  level e  = 90.0000 mEh
  level t2 = 24.0000 mEh
  trace of V = 252.0000 mEh
  E(e)-E(t2) = 66.0000 mEh = 1.7960 eV
  sum of P2 = 0.0000, sum of P4 = 3.500000
tetrahedron:
  V(0,0) = 16.0000 mEh
  V(1,1) = 45.3333 mEh
  V(2,2) = 30.6667 mEh
  V(2,-2) = -14.6667 mEh
  level e  = 16.0000 mEh
  level t2 = 45.3333 mEh
  trace of V = 168.0000 mEh
  E(e)-E(t2) = -29.3333 mEh = -0.7982 eV
  sum of P2 = 0.0000, sum of P4 = -1.555556
ratio of splittings, tetrahedron/octahedron = -0.444444
explicit cluster, exact diagonalization (sizes of splittings):
  W = 500 mEh: octahedron 54.925 mEh, tetrahedron 26.315 mEh, ratio 0.4791
  W = 5000 mEh: octahedron 64.550 mEh, tetrahedron 28.980 mEh, ratio 0.4490
checks complete
```
